**Orowan strengthening of Sn-Ag solder during LSW coarsening**

The program tests Δσ = M G b ln(κR/r0) / [2π(a−g)R] with R³ = R0³ + Kt and K = 8γv²c∞D/(9kT). Here R is the mean Ag3Sn radius, aR the obstacle spacing, gR the mean section diameter, κ = (a/π) sin(πg/a), r0 the core cutoff, G the shear modulus, b the Burgers vector and M the orientation factor; γ is the interface energy, v the precipitate volume per Ag atom, c∞ the Ag solubility and D the Ag diffusivity. It asserts the coarsening rate against evolving particle ensembles. An LSW start gives the stated K and a Gaussian start comes within about 3% of it, but a start whose size distribution ends in a step follows a different theoretical rate, 0.78 K. The final strength and its local exponent are asserted against the ensemble started from the LSW distribution. Further assertions cover the curvature-dependent solubility, anisotropic diffusion to a sphere, plane sections of the particles, and the energies of the dislocation arms. For rough Sn-3.5Ag parameters at 125 °C, the particle strengthening in a quick room-temperature test falls from 46.5 MPa to 11.5 MPa in 10,000 h. The local exponent is then 0.285, mainly because the logarithm delays the approach to 1/3. The output also estimates neglected effects, of which climb limits the result to short tests. The screening estimate assumes isotropic diffusion; with the hundredfold anisotropy used here, K rises by well over the printed share of 0.31, and the strength drops further.

## Check in Python

```python
"""Result under test: Orowan strengthening of tin by coarsening Ag3Sn spheres,
  dsigma = M G b ln(kappa R/r0) / (2 pi (a-g) R),  R^3 = R0^3 + K t,
  K = 8 gamma v^2 c D / (9 k T),
so that dsigma falls as t^(-1/3) times a logarithm at late times.
R mean radius, a R obstacle spacing, g R mean section diameter,
kappa = (a/pi) sin(pi g/a), G shear modulus, b Burgers vector, r0 core cutoff,
M orientation factor, gamma interface energy, v precipitate volume per Ag atom,
c solubility of Ag (number density), D diffusivity of Ag, f volume fraction."""
import numpy as np
import sympy as sp
from scipy.constants import k as kB, pi
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

# ---------- inputs: rough typical values for Sn-3.5Ag ----------
T_age, T_test = 398.15, 298.15      # K
gamma = 0.2                         # J/m^2
v_ag, v_sn = 2.5e-29, 2.7e-29       # m^3 per Ag in Ag3Sn, per Sn in tin
x_sol = 1e-4                        # atomic fraction of Ag dissolved at T_age
D_a, D_c = 1e-15, 1e-13             # m^2/s, Ag in tin along a and c at T_age
G, nu, b, M = 18e9, 0.36, 0.318e-9, 3.0
r0 = b
R0 = 50e-9                          # m
C44 = 22e9                          # Pa, modulus of a screw along c
D_self_test, D_self_age = 4e-22, 1e-17   # m^2/s, self-diffusion of tin
hour, year = 3600.0, 365.25 * 24 * 3600.0
n_ag, n_sn = 3.5 / 107.87, 96.5 / 118.71
vol_p = n_ag * v_ag
f = vol_p / (vol_p + (n_sn - n_ag / 3) * v_sn)

# ---------- curvature raises the solubility of the compound ----------
ell = 2 * gamma * v_ag / (kB * T_age)


def solubility_ratio(radius):
    drive = 2 * gamma * 3 * v_ag / (kB * T_age * radius)

    def balance(q):
        return (3 * np.log(q) + np.log((1 - q * x_sol) / (1 - x_sol)) - drive)
    return brentq(balance, 0.5, 5.0, xtol=1e-14)


test_radius = 1e-6
assert abs((solubility_ratio(test_radius) - 1) / (ell / test_radius) - 1) < 2e-3

# ---------- anisotropic diffusion to a sphere ----------
# Stretching the axes turns the sphere into an oblate conductor, axes 1, 1, q.
q = np.sqrt(D_a / D_c)
mu, w_mu = np.polynomial.legendre.leggauss(400)
phi = 2 * pi * (np.arange(400) + 0.5) / 400
ring = np.sqrt(1 - mu**2)[:, None]


def shell_potential(px, pz):
    dist = np.sqrt((px - ring * np.cos(phi))**2 + (ring * np.sin(phi))**2
                   + (pz - q * mu[:, None])**2)
    return 0.5 * np.sum(w_mu * np.mean(1 / dist, axis=1))


inverse_capacity = np.arccos(q) / np.sqrt(1 - q**2)
for point in [(0.0, 0.0), (0.5, 0.0), (0.3, 0.04)]:
    assert abs(shell_potential(*point) / inverse_capacity - 1) < 1e-4
D_eff = np.sqrt(D_a * D_c) / inverse_capacity

# ---------- LSW size density ----------


def lsw(z):
    return (4 / 9 * z**2 * (3 / (3 + z))**(7 / 3)
            * (1.5 / (1.5 - z))**(11 / 3) * np.exp(-z / (1.5 - z)))


def moment(n):
    return quad(lambda z: z**n * lsw(z), 0, 1.5, epsabs=1e-11, limit=200)[0]


m0, m1, m2, m3 = [moment(n) for n in range(4)]
assert abs(m0 - 1) < 1e-7 and abs(m1 - 1) < 1e-7


def drift(z):
    return 27 / 4 * (z - 1) / z**2 - z


for z in (0.4, 0.9, 1.2):
    e = 1e-5
    slope = (lsw(z + e) * drift(z + e) - lsw(z - e) * drift(z - e)) / (2 * e)
    assert abs(slope - 3 * lsw(z)) < 1e-6


def coarsen(radius, weight, growth, step=0.002):
    """Evolve d(R^3)/dt = 3 (R/Rmean - 1), the growth law with A = 1.
    Rows returned: time, <R>, surviving fraction, <R^2>, <R^3>."""
    y, w = radius**3, weight / weight.sum()
    t, history, start = 0.0, [], None
    while True:
        r = np.cbrt(y)
        n = w.sum()
        mean = w @ r / n
        start = mean**3 if start is None else start
        history.append((t, mean, n, w @ r**2 / n, w @ y / n))
        if mean**3 > growth * start:
            return np.array(history).T
        dt = step * mean**3
        y = y + 3 * dt * (r / mean - 1)
        t += dt
        alive = y > 0
        if not alive.all():
            y, w = y[alive], w[alive]


def late_rate(history):
    cube = history[1]**3
    late = cube > cube[-1] / 4
    return np.polyfit(history[0][late], cube[late], 1)[0]


nodes = 1.5 * (np.arange(8000) + 0.5) / 8000
run_lsw = coarsen(nodes, lsw(nodes), 100)
K_lsw = late_rate(run_lsw)
assert abs(K_lsw / (4 / 9) - 1) < 0.02
assert abs(run_lsw[4][-1] / run_lsw[1][-1]**3 / m3 - 1) < 0.02
volume = run_lsw[2] * run_lsw[4]
assert abs(volume[-1] / volume[0] - 1) < 0.03   # clipping at zero size

width = 0.15
nodes = np.linspace(1 - 5 * width, 1 + 9 * width, 8000)
run_gauss = coarsen(nodes, np.exp(-0.5 * ((nodes - 1) / width)**2), 1e4)
K_gauss = late_rate(run_gauss)
assert abs(K_gauss / (4 / 9) - 1) < 0.15        # approach is logarithmic

depth = np.geomspace(1e-6, 1, 6000)             # distance below largest size
run_step = coarsen(1.3 - 0.6 * depth, depth, 1000)
K_step = late_rate(run_step)
z_end = 1.2
K_step_theory = 3 * (z_end - 1) / z_end**3
assert abs(K_step / K_step_theory - 1) < 0.02

# ---------- particles cut by a slip plane ----------
rng = np.random.default_rng(7)
grid = np.linspace(0, 1.5, 4001)[:-1]
density = lsw(grid)
cdf = np.concatenate([[0], np.cumsum((density[1:] + density[:-1]) / 2)])
sizes = np.interp(rng.random(1_000_000), cdf / cdf[-1], grid)
height = rng.uniform(-1.5, 1.5, sizes.size)
hit = np.abs(height) < sizes
assert abs(hit.mean() * 3 / (2 * m1) - 1) < 0.005
section = np.sqrt(sizes[hit]**2 - height[hit]**2)
assert abs(section.mean() / (pi / 4 * m2 / m1) - 1) < 0.005
a = np.sqrt(2 * pi * m3 / (3 * f * m1))
g = pi / 2 * m2 / m1
kappa = a / pi * np.sin(pi * g / a)

# ---------- energy of the arms ----------
ratio = 300.0                                   # arm distance / core radius


def field(u, th):
    r = np.exp(u)
    return 1 / (r * r - 2 * r * np.cos(th) + 1)


def edge_of_half(th):
    return np.log(min(0.5 / max(np.cos(th), 1e-12), 1e4))


low = -np.log(ratio)
part1 = dblquad(field, 0, pi / 2, low, edge_of_half, epsabs=1e-6)[0]
part2 = dblquad(field, pi / 2, pi, low, np.log(1e4), epsabs=1e-6)[0]
assert abs((part1 + part2) / pi - np.log(ratio)) < 1e-3

n = np.arange(1, 200001)
row_sum = np.log(g / r0) + np.sum(np.log(n * a + g) + np.log(n * a - g)
                                  - 2 * np.log(n * a))
assert abs(row_sum - np.log(kappa / r0)) < 1e-5

# edge dislocation: equilibrium, and shear stress on its glide plane
X, Y, V = sp.symbols("x y nu", positive=True)
rr = X**2 + Y**2
ux = (sp.atan(Y / X) + X * Y / (2 * (1 - V) * rr)) / (2 * sp.pi)
uy = -((1 - 2 * V) * sp.log(rr) / (4 * (1 - V))
       + (X**2 - Y**2) / (4 * (1 - V) * rr)) / (2 * sp.pi)
div = sp.diff(ux, X) + sp.diff(uy, Y)
for comp, axis in ((ux, X), (uy, Y)):
    navier = (sp.diff(comp, X, 2) + sp.diff(comp, Y, 2)
              + sp.diff(div, axis) / (1 - 2 * V))
    assert sp.simplify(navier) == 0
shear = (sp.diff(ux, Y) + sp.diff(uy, X)).subs(Y, 0)
assert sp.simplify(shear - 1 / (2 * sp.pi * (1 - V) * X)) == 0

# bowed arc on a unit chord: largest length gained per area swept is 2
angle = np.linspace(0.05, 3.0, 20001)
arc = angle / np.sin(angle)
swept = (angle - np.sin(angle) * np.cos(angle)) / (4 * np.sin(angle)**2)
assert abs(np.max(np.diff(arc) / np.diff(swept)) - 2) < 1e-4

# ---------- strength against time ----------
K = 8 * gamma * v_ag**2 * (x_sol / v_sn) * D_eff / (9 * kB * T_age)


def radius_at(t, rate=K):
    return np.cbrt(R0**3 + rate * t)


def strength(R):
    return M * G * b * np.log(kappa * R / r0) / (2 * pi * (a - g) * R)


def exponent(t):
    R = radius_at(t)
    return K * t / R**3 * (1 - 1 / np.log(kappa * R / r0)) / 3


for t in (100 * hour, 1e4 * hour):
    e = 1e-4
    numeric = -np.log(strength(radius_at(t * np.exp(e)))
                      / strength(radius_at(t * np.exp(-e)))) / (2 * e)
    assert abs(numeric - exponent(t)) < 1e-6

# strength straight from the evolving ensemble, using its own particle number
ts, e1, alive_frac, e2, e3 = run_lsw
time = ts * R0**3 / (9 * K / 4)
number = f / (4 * pi / 3 * e3[0] * R0**3) * alive_frac
spacing = 1 / np.sqrt(2 * e1 * R0 * number)
diam = pi / 2 * e2 / e1 * R0
direct = (M * G * b / (2 * pi * (spacing - diam))
          * np.log(spacing / (pi * r0) * np.sin(pi * diam / spacing)))
ensemble_ratio = direct[-1] / strength(radius_at(time[-1]))
assert abs(ensemble_ratio - 1) < 0.02
late = e1**3 > e1[-1]**3 / 2
p_direct = -np.polyfit(np.log(time[late]), np.log(direct[late]), 1)[0]
p_formula = exponent(np.sqrt(time[late][0] * time[-1]))
assert abs(p_direct - p_formula) < 0.01

S = M * G * b / (2 * pi * (a - g) * np.cbrt(K))
t1 = (r0 / kappa)**3 / K


def late_law(t):
    return S * t**(-1 / 3) * np.log(t / t1) / 3


assert abs(late_law(1e6 * hour) / strength(radius_at(1e6 * hour)) - 1) < 1e-3

# ---------- neglected effects, for the state after 1000 h ----------
t_ref = 1000 * hour
R_ref = radius_at(t_ref)
s_ref = strength(R_ref)
overlap = np.sqrt(3 * f * m1 / m3)              # R / isotropic screening length
s_overlap = strength(radius_at(t_ref, K * (1 + overlap)))
f_drift = v_ag * x_sol / v_sn * ell / R0 / f


def climb_time(D_self, T):
    return R_ref * b * kB * T / (D_self * s_ref * v_sn)


print("INPUTS (rough typical values)")
print(f"ageing, test temperature: {T_age:.2f}, {T_test:.2f} K")
print(f"interface energy: {gamma:.2f} J/m^2; Ag solubility: {x_sol:.1e}")
print(f"volume per Ag in Ag3Sn, per Sn: {v_ag:.2e}, {v_sn:.2e} m^3")
print(f"Ag diffusivity along a, c: {D_a:.1e}, {D_c:.1e} m^2/s")
print(f"G: {G/1e9:.0f} GPa; nu: {nu:.2f}; b = r0: {b*1e9:.3f} nm; M: {M:.0f}")
print(f"initial mean radius: {R0*1e9:.0f} nm")
print("COARSENING")
print(f"volume fraction from 3.5 wt% Ag: {f:.4f}")
print(f"effective Ag diffusivity: {D_eff:.3e} m^2/s")
print(f"capillary length ell: {ell*1e9:.3f} nm")
print(f"rate constant K: {K:.3e} m^3/s = {K*1e27*hour:.1f} nm^3/h")
print(f"time R0^3/K: {R0**3/K/hour:.1f} h")
print(f"LSW moments <z^2>, <z^3>: {m2:.4f}, {m3:.4f}")
print(f"K/A, LSW theory and ensemble: {4/9:.4f}, {K_lsw:.4f}")
print(f"K/A, Gaussian start, R^3 grown 10^4 times: {K_gauss:.4f}")
print(f"K/A, step-edged start, theory, ensemble: "
      f"{K_step_theory:.4f}, {K_step:.4f}")
print("STRENGTH")
print(f"a = L/R: {a:.3f}; g = d/R: {g:.3f}; kappa: {kappa:.3f}")
for h in (0, 100, 1000, 10000):
    R = radius_at(h * hour)
    print(f"{h} h: R {R*1e9:.1f} nm, L {a*R*1e9:.0f} nm, d {g*R*1e9:.0f} nm, "
          f"log {np.log(kappa*R/r0):.3f}, dsigma {strength(R)/1e6:.2f} MPa, "
          f"p {exponent(h*hour):.3f}")
print(f"late law at 10000 h: {late_law(1e4*hour)/1e6:.2f} MPa")
print(f"S: {S/1e6/np.cbrt(hour):.2f} MPa h^(1/3); t1: {t1/hour:.3e} h")
print(f"ensemble strength / formula: {ensemble_ratio:.4f}")
print(f"exponent, ensemble and formula: {p_direct:.4f}, {p_formula:.4f}")
for p in (0.30, 0.32):
    R = r0 / kappa * np.exp(1 / (1 - 3 * p))
    print(f"late exponent {p:.2f} needs R = {R*1e6:.3g} um, "
          f"time {(R**3-R0**3)/K/year:.2e} years")
print("NEGLECTED EFFECTS (estimates)")
print(f"mean radius / screening length if isotropic: {overlap:.3f}")
print(f"dsigma at 1000 h with K raised by that share: {s_overlap/1e6:.2f} MPa")
print(f"ell/R0, nonlinearity scale of Gibbs-Thomson: {ell/R0:.4f}")
print(f"relative drift of f at most: {f_drift:.1e}")
print(f"edge arms instead of screw arms: factor {1/(1-nu):.3f}")
print(f"rough C44: {C44/1e9:.0f} GPa; C44/G: {C44/G:.3f}")
print(f"rough tin self-diffusivity, test, ageing T: "
      f"{D_self_test:.1e}, {D_self_age:.1e} m^2/s")
print(f"climb time over R at test T: "
      f"{climb_time(D_self_test, T_test)/86400:.1f} days")
print(f"climb time over R at ageing T: {climb_time(D_self_age, T_age):.0f} s")
print("every check passed")
```

Running it gives:

```
INPUTS (rough typical values)
ageing, test temperature: 398.15, 298.15 K
interface energy: 0.20 J/m^2; Ag solubility: 1.0e-04
volume per Ag in Ag3Sn, per Sn: 2.50e-29, 2.70e-29 m^3
Ag diffusivity along a, c: 1.0e-15, 1.0e-13 m^2/s
G: 18 GPa; nu: 0.36; b = r0: 0.318 nm; M: 3
initial mean radius: 50 nm
COARSENING
volume fraction from 3.5 wt% Ag: 0.0361
effective Ag diffusivity: 6.766e-15 m^2/s
capillary length ell: 1.819 nm
rate constant K: 5.065e-28 m^3/s = 1823.4 nm^3/h
time R0^3/K: 68.6 h
LSW moments <z^2>, <z^3>: 1.0463, 1.1296
K/A, LSW theory and ensemble: 0.4444, 0.4444
K/A, Gaussian start, R^3 grown 10^4 times: 0.4589
K/A, step-edged start, theory, ensemble: 0.3472, 0.3476
STRENGTH
a = L/R: 8.095; g = d/R: 1.643; kappa: 1.534
0 h: R 50.0 nm, L 405 nm, d 82 nm, log 5.486, dsigma 46.48 MPa, p 0.000
100 h: R 67.5 nm, L 546 nm, d 111 nm, log 5.786, dsigma 36.32 MPa, p 0.164
1000 h: R 124.9 nm, L 1011 nm, d 205 nm, log 6.401, dsigma 21.71 MPa, p 0.263
10000 h: R 263.8 nm, L 2135 nm, d 434 nm, log 7.149, dsigma 11.48 MPa, p 0.285
late law at 10000 h: 11.50 MPa
S: 34.68 MPa h^(1/3); t1: 4.883e-06 h
ensemble strength / formula: 1.0067
exponent, ensemble and formula: 0.2794, 0.2810
late exponent 0.30 needs R = 4.57 um, time 5.95e+03 years
late exponent 0.32 needs R = 1.49e+07 um, time 2.08e+23 years
NEGLECTED EFFECTS (estimates)
mean radius / screening length if isotropic: 0.310
dsigma at 1000 h with K raised by that share: 20.21 MPa
ell/R0, nonlinearity scale of Gibbs-Thomson: 0.0364
relative drift of f at most: 9.3e-05
edge arms instead of screw arms: factor 1.562
rough C44: 22 GPa; C44/G: 1.222
rough tin self-diffusivity, test, ageing T: 4.0e-22, 1.0e-17 m^2/s
climb time over R at test T: 8.1 days
climb time over R at ageing T: 37 s
every check passed
```
